Dear Clara,

The integrated absorbance of your aluminium peak counts the atoms that pass through the furnace tube, whatever the timetable of their release. The peak height does depend on that timetable. I derive both statements below, find what happens when a premise is dropped, and end with a model silicon digest that gives up its aluminium in two stages.

\section*{Premises and conventions}

Time $t$ starts with the atomisation step. The light path is the interior of the tube, and $N(t)$ is the number of free Al atoms in it, treated as a continuous quantity, with $N(0)=0$. Absorbance is decadic. I use three premises.

\textbf{Supply.} Free atoms enter the light path at a rate $S(t)\ge 0$ with a finite total,
\begin{equation}
\int_0^\infty S(t)\,dt=N_0 .
\label{total}
\end{equation}
Nothing else is assumed about $S$: it may have one maximum, several, or jumps. Aluminium that never becomes a free atom in the tube is not counted in $N_0$.

\textbf{Loss.} Each free atom leaves with probability $dt/\tau$ in a time $dt$ and does not return. The residence time $\tau$ is the same for all atoms and at all times. The balance of entries and exits is then
\begin{equation}
\frac{dN}{dt}=S(t)-\frac{N}{\tau}.
\label{balance}
\end{equation}

\textbf{Light.} The beam runs parallel to the tube axis $z$. The atom density $n(z,t)$ is uniform over the cross-section $a$ of the tube, so $\int n\,a\,dz=N$. All detected light has the same absorption cross-section $\sigma$, which is constant in time, and no other light reaches the detector.

The third premise fixes the absorbance. Along the axis $dI=-\sigma n I\,dz$, so the transmitted intensity is $I=I_0e^{-\sigma N/a}$, and
\begin{equation}
A(t)=\log_{10}\frac{I_0}{I}=\kappa N(t),\qquad \kappa=\frac{\sigma}{a\ln 10}.
\label{beer}
\end{equation}
The distribution of the atoms along the axis has dropped out. This proportionality is what I mean by linear absorption.

\section*{The area}

Multiply \eqref{balance} by $e^{t/\tau}$. The terms in $N$ combine into $d(Ne^{t/\tau})/dt=S\,e^{t/\tau}$, and integration from $N(0)=0$ gives
\begin{equation}
N(t)=\int_0^t S(t')\,e^{-(t-t')/\tau}\,dt' .
\label{solution}
\end{equation}

We need to know that the tube empties. Split the integral at $t'=t/2$. In the early half the exponential is at most $e^{-t/2\tau}$, and in the late half it is at most 1. Hence
\begin{equation}
0\le N(t)\le N_0e^{-t/2\tau}+\int_{t/2}^{\infty}S(t')\,dt' .
\end{equation}
Both terms on the right vanish as $t\to\infty$, the second because the total supply is finite. So $N(t)\to0$.

Now integrate \eqref{balance} itself from 0 to the end $t_w$ of an integration window and solve for the integral of $N$:
\begin{equation}
\int_0^{t_w}N\,dt=\tau\left[G(t_w)-N(t_w)\right],\qquad G(t)=\int_0^tS(t')\,dt'.
\label{window}
\end{equation}
The bracket is the number of atoms that have entered minus the number still present, which is the number that has left. The area collected up to any moment is therefore proportional to the number of atoms already lost from the tube.

Let $t_w\to\infty$. Then $G\to N_0$ and $N\to0$, and with \eqref{beer} the full peak area is
\begin{equation}
\boxed{\;Q=\int_0^\infty A\,dt=\kappa N_0\tau\;}
\label{area}
\end{equation}
The supply function enters through its total alone.

The same result can be read atom by atom. Insert \eqref{solution} into the time integral and exchange the order of integration, which Tonelli's theorem permits because the integrand is non-negative:
\begin{equation}
\int_0^\infty N\,dt=\int_0^\infty S(t')\left[\int_{t'}^\infty e^{-(t-t')/\tau}dt\right]dt'=\tau N_0 .
\label{swap}
\end{equation}
The inner integral is the mean time an atom spends in the light after entering at $t'$. It equals $\tau$ for early and late atoms alike.

\section*{The height}

Equation \eqref{solution} gives $N(t)\le N_0$ for every supply. To see how far the maximum can fall below this bound, take first-order release with rate constant $k$, that is $S=N_0ke^{-kt}$, and write $r=k\tau$. For $r\ne1$ the integral in \eqref{solution} gives
\begin{equation}
N(t)=N_0\,\varphi(t;k),\qquad \varphi(t;k)=\frac{r}{r-1}\left(e^{-t/\tau}-e^{-kt}\right).
\label{phi}
\end{equation}
The derivative of $\varphi$ is positive at $t=0$ and has one zero, at
\begin{equation}
t^*=\tau\,\frac{\ln r}{r-1}.
\label{tstar}
\end{equation}
Thus $\varphi$ rises up to $t^*$ and falls afterwards. At the maximum $dN/dt=0$, so \eqref{balance} gives $N=\tau S(t^*)=N_0\,r\,e^{-kt^*}$. Since $kt^*=r\ln r/(r-1)$,
\begin{equation}
\frac{N_{\max}}{N_0}=\eta(r)=r^{-1/(r-1)} .
\label{height}
\end{equation}
At $r=1$ the limit is $\eta=1/e$. To see the trend, write the exponent as an integral:
\begin{equation}
-\ln\eta(r)=\frac{\ln r}{r-1}=\int_0^1\frac{dv}{1+v(r-1)} .
\end{equation}
The integrand falls with $r$ for every $v>0$, so $\eta$ rises with $r$. It tends to 0 for slow release, $r\to0$, and to 1 for fast release, $r\to\infty$. One and the same number of atoms can thus give any height between zero and $\kappa N_0$, while the area stays at $\kappa N_0\tau$.

\section*{Two release stages}

Let a fraction $f$ of the aluminium be released from $t=0$ with rate constant $k_1$, and the rest from a later time $d$ with rate constant $k_2$:
\begin{equation}
S(t)=N_0\left[f k_1e^{-k_1t}+(1-f)k_2e^{-k_2(t-d)}\theta(t-d)\right],
\label{two}
\end{equation}
where $\theta$ is the unit step. Each term integrates to its fraction, so the total is $N_0$. Equation \eqref{balance} is linear, and its solutions add:
\begin{equation}
N(t)=N_0\left[f\varphi(t;k_1)+(1-f)\varphi(t-d;k_2)\theta(t-d)\right].
\label{twoN}
\end{equation}
Each $\varphi$ has time integral $\tau$, so the area is again $\kappa N_0\tau$, free of $f$, $k_1$, $k_2$ and $d$.

For calibration, compare the digest (x) with a standard (s) measured at the same $\kappa$ and $\tau$. Let $\eta_x$ and $\eta_s$ be the two values of $N_{\max}/N_0$. Then
\begin{equation}
\frac{Q_x}{Q_s}=\frac{N_{0,x}}{N_{0,s}},\qquad
\frac{A_{\max,x}}{A_{\max,s}}=\frac{N_{0,x}}{N_{0,s}}\,\frac{\eta_x}{\eta_s}.
\label{calib}
\end{equation}
The area ratio is the ratio of atom numbers. The height ratio carries the extra factor $\eta_x/\eta_s$, which differs from 1 whenever the two supplies give different relative heights.

A finite window brings back a dependence on the supply. By \eqref{window}, the area it misses is
\begin{equation}
Q-\int_0^{t_w}A\,dt=\kappa\tau\left[N_0-G(t_w)+N(t_w)\right],
\label{missing}
\end{equation}
which counts the atoms not yet released and those still in the light.

\section*{Why the residence time must be constant}

Suppose the residence time is a continuous function $\tau(t)$, bounded and positive, while $\kappa$ stays constant. The survival factor in \eqref{swap} becomes $\exp[-\int_{t'}^{t}ds/\tau(s)]$, and
\begin{equation}
\int_0^\infty N\,dt=\int_0^\infty S(t')\,\Theta(t')\,dt',\qquad
\Theta(t')=\int_{t'}^\infty \exp\!\left[-\int_{t'}^{t}\frac{ds}{\tau(s)}\right]dt .
\end{equation}
Divided by $N_0$, this is an average of $\Theta$ weighted with the supply. It is the same for every supply if and only if $\Theta$ is constant, since otherwise a supply concentrated where $\Theta$ is large gives more area than one concentrated where it is small. Differentiation with respect to $t'$ acts on the lower limit and on the exponent:
\begin{equation}
\frac{d\Theta}{dt'}=-1+\frac{\Theta(t')}{\tau(t')} .
\label{theta}
\end{equation}
A constant $\Theta$ requires $\tau(t')=\Theta$, a constant. Within first-order loss at constant $\kappa$, a constant residence time is thus necessary as well as sufficient. 

\section*{Why the absorption must be linear}

Let unabsorbed stray light of constant intensity $sI_0$, with $s>0$, reach the detector. With $x=\sigma N/a$ the absorbance becomes
\begin{equation}
A=\frac{1}{\ln10}\ln\frac{1+s}{e^{-x}+s}
=\frac{1}{\ln10}\left[\frac{x}{1+s}-\frac{s\,x^2}{2(1+s)^2}+O(x^3)\right].
\label{stray}
\end{equation}
The third derivative of the logarithm is bounded for $x\ge0$, so the remainder is at most a constant times $x^3$. The quadratic term needs the integral of $N^2$. For the first-order release \eqref{phi},
\begin{equation}
\int_0^\infty N^2dt=\frac{N_0^2\tau r^2}{(r-1)^2}\left[\frac12-\frac{2}{1+r}+\frac1{2r}\right]=N_0^2\tau\,\frac{r}{2(1+r)} .
\label{square}
\end{equation}
With $\xi=\sigma N_0/a$, and since $x\le\xi$ bounds the integral of $x^3$ by $\xi^3\tau$, the area is
\begin{equation}
Q=\frac{\tau}{\ln 10}\left[\frac{\xi}{1+s}-\frac{s\,\xi^2}{4(1+s)^2}\,\frac{r}{1+r}+O(\xi^3)\right].
\end{equation}
The linear term does not contain $r$. The quadratic term does, and it lowers the area more for fast release than for slow release. Invariance of the area therefore belongs to the linear term.

\section*{A silicon digest in numbers}

Take a model digest of silicon whose aliquot carries 2 × 10⁻¹⁰ g of Al, and a standard with the same mass. Every Al atom is taken to enter the light path once as a free atom. With an atomic mass of 26.98 amu, $N_0$ is 4.46 × 10¹². The tube has an inner diameter of 6 mm, and the window is 3 s long.

The remaining parameters are assumed: $\sigma$ = 3 × 10⁻¹⁴ cm$^2$, $\tau$ = 0.3 s, $k_1$ = 10 s$^{-1}$, $k_2$ = 2 s$^{-1}$, $d$ = 0.8 s and $f$ = 0.4. The standard is assumed to release all its aluminium from $t=0$ with rate constant $k_1$. The results are those of this model.

The standard peaks at $t^*$ = 0.165 s, by \eqref{tstar}. The first stage of the digest peaks at the same time, before the second stage begins, with the height of the standard times $f$. To show that this is the highest point of the digest signal, note that after $d$ the first-stage term in \eqref{twoN} is falling. Hence for $t\ge d$
\begin{equation}
\frac{N(t)}{N_0}\le f\varphi(d;k_1)+(1-f)\,\eta(k_2\tau).
\end{equation}
The right side is 0.209, below the first maximum $f\eta(k_1\tau)$ = 0.231. The digest also has a second, lower maximum at 1.15 s, with absorbance 0.0370.

The areas in the window follow from \eqref{window}:

\begin{center}
\begin{tabular}{lcc}
\hline
 & standard & digest \\
\hline
Peak absorbance & 0.119 & 0.0475 \\
Full area (s) & 0.0617 & 0.0617 \\
Area in window (s) & 0.0617 & 0.0606 \\
\hline
\end{tabular}
\end{center}

Calibrated by height, the digest would appear to contain 8.00 × 10⁻¹¹ g of Al. Calibrated by the area in the window, it appears to contain 1.96 × 10⁻¹⁰ g. The window misses 1.8 \% of the digest's full area, as \eqref{missing} prescribes for atoms still unreleased or still in the light. The full areas are equal and return the true mass, 2 × 10⁻¹⁰ g.

With kind regards,

Henrik